# Counting inequivalent carbon sites in SiC polytypes from the stacking sequence: a program that tests the result

```python
"""Inequivalent carbon sites in SiC polytypes.

Result under test: write a stack of Si-C bilayers as letters A, B, C and let
s[i] = +1 or -1 be the cyclic step from letter i to letter i+1. The number of
symmetry-inequivalent carbon sites is the smallest p > 0 such that
s[i+p] = e*s[i] for every i, with one common sign e = +1 or -1.
The independent road builds atomic coordinates and searches for isometries.
Geometry is in units of the lateral lattice constant unless a name says nm.
"""
from itertools import permutations, product
import numpy as np
from scipy.constants import Boltzmann, elementary_charge
from scipy.optimize import brentq

HEIGHT = np.sqrt(2 / 3)  # ideal bilayer height / lateral lattice constant


def stacking_steps(word):
    letters = ["ABC".index(letter) for letter in word]
    n = len(letters)
    steps = []
    for i in range(n):
        difference = (letters[(i + 1) % n] - letters[i]) % 3
        if difference == 0:
            raise ValueError("neighbouring bilayers have the same letter")
        steps.append(1 if difference == 1 else -1)
    return steps


def carbon_site_count(word, signs=(1, -1)):
    s = stacking_steps(word)
    n = len(s)
    for p in range(1, n + 1):
        if n % p == 0:
            for e in signs:
                if all(s[(i + p) % n] == e * s[i] for i in range(n)):
                    return p


class Crystal:
    """Periodic atomic coordinates; optional symmetric relaxation."""

    def __init__(self, word, stretch=1.0, axial_shift=0.0):
        self.n = n = len(word)
        s = stacking_steps(word)
        self.cell = np.array([[1, 0, 0], [-0.5, np.sqrt(3) / 2, 0],
                              [0, 0, n * HEIGHT * stretch]])
        self.inverse = np.linalg.inv(self.cell)
        silicon, carbon = [], []
        for i, letter in enumerate(word):
            k = "ABC".index(letter)
            x, y = (2 * k / 3) % 1, (k / 3) % 1
            lift = axial_shift if s[i - 1] != s[i] else 0.0
            silicon.append([x, y, i / n])
            carbon.append([x, y, (i + 0.75 + lift) / n])
        self.basis = {"Si": np.array(silicon), "C": np.array(carbon)}
        self.carbon = self.basis["C"] @ self.cell
        self.saved = {}

    def block(self, species, reach):
        key = (species, reach)
        if key not in self.saved:
            shifts = np.array(list(product(range(-reach, reach + 1), repeat=3)))
            points = (shifts[:, None] + self.basis[species][None]).reshape(-1, 3)
            layers = (shifts[:, 2, None] * self.n + np.arange(self.n)).ravel()
            self.saved[key] = (points @ self.cell, layers)
        return self.saved[key]

    def neighbours(self, point, species):
        vectors = self.block(species, 2)[0] - point
        near = vectors[np.linalg.norm(vectors, axis=1) < 0.7]
        assert len(near) == 4
        return near

    def maps(self, operation, i, j, species=("Si", "C"), window=None):
        """Does the isometry taking carbon i to carbon j map atoms to atoms?"""
        for reach in ((0, 1) if window is None else (2,)):
            for kind in species:
                points, layers = self.block(kind, reach)
                if window is not None:
                    points = points[abs(layers - i) <= window]
                image = (points - self.carbon[i]) @ operation + self.carbon[j]
                gap = (image @ self.inverse)[:, None] - self.basis[kind][None]
                gap -= np.rint(gap)
                if not (abs(gap).max(axis=2).min(axis=1) < 1e-6).all():
                    return False
        return True


def count_orbits(n, equivalent):
    representatives = []
    for j in range(n):
        if not any(equivalent(i, j) for i in representatives):
            representatives.append(j)
    return len(representatives)


def count_by_isometry(word, **relaxation):
    ideal = Crystal(word)
    crystal = Crystal(word, **relaxation)
    tetrahedra = [ideal.neighbours(c, "Si") for c in ideal.carbon]
    inverses = [np.linalg.pinv(t) for t in tetrahedra]

    def equivalent(i, j):
        return any(crystal.maps(inverses[i] @ tetrahedra[j][list(order)], i, j)
                   for order in permutations(range(4)))
    return count_orbits(crystal.n, equivalent)


def count_with_operations(crystal, operations, **options):
    return count_orbits(crystal.n, lambda i, j: any(
        crystal.maps(op, i, j, **options) for op in operations))


def sign_window(s, i, width):
    part = [s[(i + m) % len(s)] for m in range(-width, width)]
    return tuple(part[0] * value for value in part)


def count_with_reversal(s):
    n = len(s)

    def pattern(i, direction):
        start = i if direction == 1 else i - 1
        part = [s[(start + direction * m) % n] for m in range(n)]
        return [part[0] * value for value in part]
    return count_orbits(n, lambda i, j: pattern(i, 1) in
                        (pattern(j, 1), pattern(j, -1)))


upright = []  # the 12 lateral lattice operations that keep +c
for k in range(6):
    c, q = np.cos(k * np.pi / 3), np.sin(k * np.pi / 3)
    turn = np.array([[c, q, 0], [-q, c, 0], [0, 0, 1]])
    upright += [turn, np.diag([1, -1, 1]) @ turn]
both_ways = upright + [op @ np.diag([1, 1, -1]) for op in upright]

polytypes = {"2H": "AB", "3C": "ABC", "4H": "ABCB", "6H": "ABCACB",
             "15R": "ABCACBCABACABCB"}
required = {"3C": 1, "4H": 2, "6H": 3, "15R": 5}
counts = {}
print("Columns: carbon classes p; carbons per primitive cell;")
print("classes if c reversal is wrongly allowed; classes seen")
print("within 1, 2, 3 bilayers on each side (all plain counts)")
for name, word in polytypes.items():
    s = stacking_steps(word)
    crystal = Crystal(word)
    p = counts[name] = carbon_site_count(word)
    if name in required:
        assert p == required[name]
    assert p == count_by_isometry(word)
    assert p == count_by_isometry(word, stretch=1.002, axial_shift=0.01)

    primitive = carbon_site_count(word, signs=(1,))
    assert primitive == count_with_operations(crystal, [np.eye(3)])
    reversed_count = count_with_reversal(s)
    assert reversed_count == count_with_operations(
        crystal, both_ways, species=("C",))
    seen = []
    for width in (1, 2, 3):
        seen.append(len({sign_window(s, i, width) for i in range(len(s))}))
        assert seen[-1] == count_with_operations(
            crystal, upright, window=width)

    # Only axial bonds at a change of step sign may be eclipsed.
    for i, centre in enumerate(crystal.carbon):
        silicon_vectors = crystal.neighbours(centre, "Si")
        for bond in silicon_vectors:
            axis = bond / np.linalg.norm(bond)

            def sideways(vectors):
                flat = vectors - np.outer(vectors @ axis, axis)
                size = np.linalg.norm(flat, axis=1)
                return flat[size > 1e-6] / size[size > 1e-6, None]
            at_carbon = sideways(silicon_vectors)
            at_silicon = sideways(crystal.neighbours(centre + bond, "C"))
            eclipsed = (at_carbon @ at_silicon.T).max() > 0.99
            axial = axis[2] < -0.99
            assert eclipsed == (axial and s[i - 1] != s[i])
    signs = "".join("+" if value == 1 else "-" for value in s)
    print(f"{name}: {word}")
    print(f"  steps {signs}")
    print(f"  p={p}; primitive={primitive}; reversal={reversed_count};"
          f" seen={seen}")

# Every valid stack of 2 to 8 bilayers, first letter A and first step +.
tested = 0
for n in range(2, 9):
    for tail in product((1, -1), repeat=n - 1):
        steps = (1,) + tail
        if sum(steps) % 3 == 0:
            positions = np.concatenate(([0], np.cumsum(steps[:-1]))) % 3
            word = "".join("ABC"[k] for k in positions)
            assert carbon_site_count(word) == count_by_isometry(word), word
            tested += 1
print(f"Stacks tested, 2 to 8 bilayers: {tested}")

for invalid in ("A", "ABA", "ABBC", "ABD"):
    try:
        carbon_site_count(invalid)
    except ValueError:
        pass
    else:
        raise AssertionError("an invalid stack was accepted")

# Donor example: rough SiC geometry and chosen doping and growth conditions.
a_nm = 0.308
donors_cm3 = 1e18
preference_eV = 0.050
growth_K = 2500.0
faults_per_cm = 10.0
d_nm = a_nm * HEIGHT
crystal = Crystal(polytypes["15R"])
carbon_cm3 = crystal.n / (np.linalg.det(crystal.cell) * a_nm**3) * 1e21
assert np.isclose(carbon_cm3, 2e21 / (np.sqrt(3) * a_nm**2 * d_nm))
filling = donors_cm3 / carbon_cm3
kT_eV = Boltzmann * growth_K / elementary_charge
print(f"Lateral lattice constant (rough): {a_nm:.3f} nm")
print(f"Ideal bilayer height: {d_nm:.4f} nm")
print(f"Three bilayer heights: {3 * d_nm:.3f} nm")
print(f"Carbon site density: {carbon_cm3:.3e} cm^-3")
print(f"Chosen donor density: {donors_cm3:.1e} cm^-3")
print(f"Fraction of carbon sites filled: {filling:.2e}")
print(f"Chosen site preference: {1000 * preference_eV:.0f} meV")
print(f"Chosen growth temperature: {growth_K:.0f} K")
print(f"Thermal energy at growth: {1000 * kT_eV:.1f} meV")
print("Donors per class if random; share of one class if random;")
print("share if that one class is preferred")
for name in required:
    p = counts[name]
    weight = np.exp(preference_eV / kT_eV)
    share = weight / (weight + p - 1)
    energies = np.array([-preference_eV] + [0.0] * (p - 1))

    def occupation(mu):  # at most one donor on each carbon site
        return 1 / (1 + np.exp((energies - mu) / kT_eV))
    mu = brentq(lambda m: occupation(m).mean() / filling - 1, -10, 2)
    exact_share = occupation(mu)[0] / occupation(mu).sum()
    assert abs(share - exact_share) < 10 * filling
    print(f"  {name}: {donors_cm3 / p:.2e} cm^-3; {100 / p:.1f} %;"
          f" {100 * share:.1f} %")

# One basal slip reverses one step; count the altered three-bilayer windows.
perfect = stacking_steps(polytypes["15R"] * 4)
faulted = perfect.copy()
faulted[len(faulted) // 2] *= -1
altered = sum(sign_window(perfect, i, 3) != sign_window(faulted, i, 3)
              for i in range(len(perfect)))
assert altered == 2 * 3
fault_fraction = altered * d_nm * 1e-7 * faults_per_cm
print(f"Chosen stacking-fault density: {faults_per_cm:.0f} cm^-1")
print(f"Carbon layers altered per fault: {altered}")
print(f"Fraction of sites altered by faults: {fault_fraction:.2e}")

# Other carbon sites within three bilayer heights of one 15R carbon.
distances = np.linalg.norm(crystal.block("C", 5)[0] - crystal.carbon[0], axis=1)
nearby = int(((distances > 1e-6) & (distances < 3 * HEIGHT + 1e-6)).sum())
close_pair = 1 - (1 - filling)**nearby
continuum = 1 - np.exp(-donors_cm3 * 4 * np.pi / 3 * (3 * d_nm * 1e-7)**3)
assert abs(close_pair / continuum - 1) < 0.15  # discrete shells versus a ball
print(f"Carbon sites within three bilayer heights: {nearby}")
print(f"Donors with another donor that near: {100 * close_pair:.3f} %")
print("PASS")
```

Printed output:

```
Columns: carbon classes p; carbons per primitive cell;
classes if c reversal is wrongly allowed; classes seen
within 1, 2, 3 bilayers on each side (all plain counts)
2H: AB
  steps +-
  p=1; primitive=2; reversal=1; seen=[1, 1, 1]
3C: ABC
  steps +++
  p=1; primitive=1; reversal=1; seen=[1, 1, 1]
4H: ABCB
  steps ++--
  p=2; primitive=4; reversal=2; seen=[2, 2, 2]
6H: ABCACB
  steps +++---
  p=3; primitive=6; reversal=2; seen=[2, 3, 3]
15R: ABCACBCABACABCB
  steps +++--+++--+++--
  p=5; primitive=5; reversal=3; seen=[2, 4, 5]
Stacks tested, 2 to 8 bilayers: 85
Lateral lattice constant (rough): 0.308 nm
Ideal bilayer height: 0.2515 nm
Three bilayer heights: 0.754 nm
Carbon site density: 4.840e+22 cm^-3
Chosen donor density: 1.0e+18 cm^-3
Fraction of carbon sites filled: 2.07e-05
Chosen site preference: 50 meV
Chosen growth temperature: 2500 K
Thermal energy at growth: 215.4 meV
Donors per class if random; share of one class if random;
share if that one class is preferred
  3C: 1.00e+18 cm^-3; 100.0 %; 100.0 %
  4H: 5.00e+17 cm^-3; 50.0 %; 55.8 %
  6H: 3.33e+17 cm^-3; 33.3 %; 38.7 %
  15R: 2.00e+17 cm^-3; 20.0 %; 24.0 %
Chosen stacking-fault density: 10 cm^-1
Carbon layers altered per fault: 6
Fraction of sites altered by faults: 1.51e-06
Carbon sites within three bilayer heights: 85
Donors with another donor that near: 0.175 %
PASS
```
